Forces in variational Monte Carlo: Hellmann-Feynman, Pulay and response parts

**1. An oscillator with one trial parameter**

Take a particle in one dimension with H = −½ d²/dx² + ½ω²x², in atomic units, and the trial function ψ = exp(−ax²/2). Let ω play the part of a nuclear coordinate, and let the width parameter follow it by some rule a(ω). Since ψ″ = (a²x² − a)ψ, the local energy E_L = (Hψ)/ψ is

E_L = a/2 + ½(ω² − a²)x².

The sampling density is proportional to exp(−ax²), for which ⟨x²⟩ = 1/(2a) and ⟨x⁴⟩ = 3/(4a²). The variance of x² is therefore 3/(4a²) − 1/(4a²) = 1/(2a²). The mean energy is

E = a/2 + (ω² − a²)/(4a) = a/4 + ω²/(4a),

and its derivative along the rule a(ω), with a′ = da/dω, is

dE/dω = ω/(2a) + a′(a² − ω²)/(4a²).   (1)

The same derivative can be assembled from sampled quantities. At fixed x,

dE_L/dω = a′/2 + (ω − aa′)x²,
⟨dE_L/dω⟩ = a′/2 + (ω − aa′)/(2a) = ω/(2a).

This is the first term of (1), and a′ has dropped out of it. The second term comes from the change of the sampling density. With d ln ψ/dω = −a′x²/2,

2 Cov(E_L, d ln ψ/dω) = 2 · ½(ω² − a²) · (−a′/2) · 1/(2a²) = a′(a² − ω²)/(4a²).

Mean plus twice covariance gives (1). The covariance term vanishes at a = ω, where the energy is stationary in a.

The spread of the first term depends on the rule. At a = ω with a frozen (a′ = 0), dE_L/dω is the bare operator derivative ωx², with mean 1/2 and variance ω²/(2ω²) = 1/2. If the width follows the exact state, a = ω and a′ = 1, then dE_L/dω = 1/2 at every x. The mean is the same and the variance is zero.

**2. The gradient for a general trial function**

Let r denote all electron positions and R one nuclear coordinate. The trial function ψ(r; R, p) is real and normalisable, and its parameters p = (p₁, p₂, …) may depend on R. The Hamiltonian is H = −½∇² + V(r; R), where ∇² acts on all electron coordinates and V is a local potential that includes the repulsion between nuclei. H does not depend on p. The symbol d/dR means the total derivative at fixed r, including the change of p; ∂/∂R means the derivative at fixed r and fixed p. Define

O = d ln ψ/dR,   N = ∫ψ² dr,   w = ψ²/N,   ⟨A⟩ = ∫wA dr.

The energy is E = ∫wE_L dr. Since d(ψ²)/dR = 2ψ²O, the norm changes by dN/dR = 2N⟨O⟩, and the density by

dw/dR = 2ψ²O/N − (ψ²/N²) · 2N⟨O⟩ = 2w(O − ⟨O⟩).

The factor 2 comes from the square of ψ, and the subtraction of ⟨O⟩ from the normalisation. The product rule applied to E gives

dE/dR = ⟨dE_L/dR⟩ + 2⟨E_L(O − ⟨O⟩)⟩.

Because ⟨O − ⟨O⟩⟩ = 0, the mean energy may be subtracted from E_L in the second term, which makes it a covariance:

dE/dR = ⟨dE_L/dR⟩ + 2 Cov(E_L, O),   F = −dE/dR.   (2)

The sum of mean and covariance is the energy gradient; the force is its negative. A change of normalisation that depends on R adds a constant to O and has no effect. If a code leaves the nuclear repulsion out of E_L, the covariance is unchanged, but the derivative of that repulsion must be added to the first term.

**3. Why the mean of dE_L/dR is the Hellmann-Feynman term**

From ∇²ψ/ψ = ∇² ln ψ + |∇ ln ψ|², the local energy is

E_L = −½(∇² ln ψ + |∇ ln ψ|²) + V.

The derivative at fixed r commutes with ∇, so

dE_L/dR = ∂V/∂R + K,   K = −½(∇²O + 2∇ ln ψ · ∇O).   (3)

This form is convenient in a program, because K is linear in O: the parts of O that come from explicit nuclear motion and from parameters can be processed separately and added.

Multiply K by ψ² and use ψ²∇ ln ψ = ½∇(ψ²):

ψ²K = −½[ψ²∇²O + ∇(ψ²) · ∇O] = −½∇ · (ψ²∇O).

The mean of K is thus a surface integral. Writing ψ̇ = dψ/dR = ψO, the flux is

ψ²∇O = ψ∇ψ̇ − ψ̇∇ψ.   (4)

Four kinds of surface need attention.

At infinity the flux vanishes if ψ and ψ̇ decay, as they do for a bound trial function.

Around a nucleus of charge Z that moves along z, let s be the electron's distance from it and θ the angle from the z axis. For a function with the correct cusp, ln ψ near the nucleus is a constant, plus the cusp term −Zs, plus a term linear in the Cartesian components of the electron's displacement from the nucleus. The linear term reflects the rest of the molecule, and its contribution to O has a bounded gradient. Since ∂s/∂R = −cos θ, the cusp term contributes Z cos θ to O. Its gradient grows as 1/s, but that part is tangential. The radial flux stays bounded, and the area of a small sphere falls as s², so the surface term vanishes.

Where two electrons meet, the leading cusp does not depend on R and drops out of O. The remaining gradient is taken to be bounded, and the surface term vanishes again.

At a node that moves with R, O diverges, but the right side of (4) does not. If ψ and ψ̇ have continuous gradients there, the flux is continuous through the node and no surface term appears. A trial function with a kink on its nodal surface would violate this condition.

Under these conditions ⟨K⟩ = 0, and

⟨dE_L/dR⟩ = ⟨∂V/∂R⟩.   (5)

The right side is the Hellmann-Feynman gradient for the density of the trial function. It need not be the derivative of the trial energy, because that density also changes. Equation (5) is a statement about means: at a single point K is generally not zero, so retaining it changes the statistical error of a finite sample.

**4. Pulay and parameter-response parts**

Let p′ₖ = dpₖ/dR. The chain rule gives

O = ∂ ln ψ/∂R + Σₖ p′ₖ ∂ ln ψ/∂pₖ.

A covariance is linear in each argument. Inserting this and (5) into (2) gives

dE/dR = G_HF + G_P + G_R,   (6)

G_HF = ⟨∂V/∂R⟩,
G_P = 2 Cov(E_L, ∂ ln ψ/∂R),
G_R = Σₖ p′ₖ · 2 Cov(E_L, ∂ ln ψ/∂pₖ).

G_P is the Pulay part: the trial function moves with the nucleus while its parameters stay frozen. G_R is the parameter response. To see its meaning, repeat Section 2 with pₖ in place of R. Since V does not depend on pₖ, the argument of Section 3 gives ⟨∂E_L/∂pₖ⟩ = 0, and

∂E/∂pₖ = 2 Cov(E_L, ∂ ln ψ/∂pₖ),   G_R = Σₖ p′ₖ ∂E/∂pₖ.   (7)

If the energy is stationary in every parameter, G_R = 0 and the derivatives p′ₖ are not needed. This does not remove G_P. The Pulay part also vanishes if the explicit nuclear motion can be reproduced by the optimised parameters, that is, if

∂ ln ψ/∂R = c₀ + Σₖ cₖ ∂ ln ψ/∂pₖ

with coefficients independent of r. Then (7) gives G_P = Σₖ cₖ ∂E/∂pₖ = 0 at the energy minimum. A function with few parameters generally lacks this freedom. Both covariance parts vanish if ψ is an exact eigenfunction at the geometry considered, since E_L is then constant in r.

If the parameters minimise another objective S(p, R), the energy slopes ∂E/∂pₖ need not vanish. Differentiating the condition ∂S/∂pⱼ = 0 along the path gives the linear equations

Σₖ (∂²S/∂pⱼ∂pₖ) p′ₖ = −∂²S/∂pⱼ∂R.

They determine p′ if the second-derivative matrix is invertible and the calculation stays on the same minimum. Leaving out G_R then gives the gradient of the curve with frozen parameters, which differs from the gradient of the curve followed by the reoptimised calculation.

**5. Estimator and error bar**

Let an overbar denote a sample average, and let D = dE_L/dR from (3). The estimator of the gradient is

G = D̄ + 2(mean of E_L O − Ē_L Ō).   (8)

For M independent samples the expected value of this sample covariance is (1 − 1/M) times the true one, so the bias falls as 1/M. The statistical error falls as 1/√M when the variance is finite.

The two terms of (8) are correlated and must not be given separate error bars that are then added. A small fluctuation of the averages changes G by

δG = δD̄ + 2[δ(mean of E_L O) − ⟨O⟩ δĒ_L − ⟨E_L⟩ δŌ].

Up to a constant, this is the fluctuation of the average of

q = D + 2(E_L − ⟨E_L⟩)(O − ⟨O⟩).   (9)

In practice the two means in q are replaced by their sample values. Successive points of one random walk are correlated. With independent walkers, average q over each walker first; the standard deviation of the walker averages, divided by the square root of the number of walkers, is the standard error of G.

**6. When the variance is finite**

Near the moving nucleus the attraction −Z/s has the derivative

∂V/∂R = −Z cos θ/s².

Its mean exists, because the volume element supplies s². Its second moment contains ∫s² ds/s⁴ = ∫ds/s², which diverges as the inverse of the smallest distance. The bare Hellmann-Feynman estimator therefore has infinite variance if the density at the nucleus is not zero.

The zero-mean term K repairs this if the trial cusp is correct and moves with the nucleus. Close to the nucleus O tends to Z cos θ plus a constant, which has no Laplacian, and ∇² cos θ = −2 cos θ/s², so

−½∇²O ≈ +Z cos θ/s².

This cancels the singular part of ∂V/∂R. The term −∇ ln ψ · ∇O grows at most as 1/s, because ∇ ln ψ is bounded. If the terms of ln ψ beyond the cusp and linear terms start at s², with angle-dependent coefficients, the next terms of O have the form s times a function of angle, whose Laplacian also grows at most as 1/s; E_L and O stay bounded, so the covariance part of q does too. A 1/s integrand has the finite second-moment contribution ∫s² ds/s².

Nodes cause a different difficulty. Near a smooth node write ψ = dχ, where d is the signed normal distance and χ is not zero. The kinetic energy generally leaves E_L ≈ g/d. If the node moves with speed v along its normal as R changes, then ∂d/∂R = −v, and the leading terms are

dE_L/dR ≈ gv/d²,   O ≈ −v/d,   2E_L O ≈ −2gv/d².

Their sum in q is −gv/d². Since ψ² is proportional to d², the mean is finite, but the second moment contains ∫d² dd/d⁴ = ∫dd/d² and diverges. The exceptions are g = 0, as for an exact eigenfunction, and v = 0. Otherwise the gradient formula remains true, but the usual 1/√M error bar has no foundation.

One cure is to sample a density Q that stays positive at the node and to weight each point by ψ²/Q. The second moment of the weighted integrand is then ∫ψ⁴q²/Q dr. Near the node ψ⁴ is proportional to d⁴ and q² to 1/d⁴, so the divergence is gone. Every average in (8) must then be a weighted average divided by the average weight, and the error analysis must include the fluctuation of the weights.

**7. A two-centre model**

One electron moves in the field of two fixed charges, Z_A = 1.0 at the origin and Z_B = 1.2 at distance R = 1.000 Å along z. The second centre is displaced, so a positive force pushes it away from the first. The trial function is

ψ = exp[f_A(r_A) + f_B(r_B)],
f_X(r) = −(Z_X r + pr²/L)/(1 + r/L),   L = 0.500 Å.

Here r_A and r_B are the distances to the two centres; Z, p and lengths are in atomic units in this formula. Its radial slope is

f_X′(r) = −p − (Z_X − p)/(1 + r/L)²,

which is −Z_X at the nucleus, as the cusp requires, and −p far away. The single parameter p is first chosen by minimising the energy. The second choice minimises ⟨(E_L − E_ref)²⟩ with E_ref = −20 eV at all R.

The averages were evaluated by quadrature. For comparison, the total energy was differentiated numerically along each path p(R), using the kinetic energy in the form ½⟨|∇ ln ψ|²⟩, which does not involve E_L.

The energy minimum lies at p = 1.238 Å⁻¹, with E = −17.907 eV. The parts of the force, each the negative of the corresponding gradient in (6), are

Hellmann-Feynman: −5.372 eV/Å
Pulay: +5.349 eV/Å
response: 0.000 eV/Å
total: −0.024 eV/Å, or −0.00046 hartree/bohr.

The numerical derivative also gives −0.024 eV/Å. The small total is a difference of two large parts. Here the Hellmann-Feynman term alone would miss the derivative of the trial energy by more than 5 eV/Å. The function is crude: the standard deviation of E_L is 6.99 eV, or 39% of the magnitude of the energy. These numbers describe the variational energy of this function, not the exact ground state of the model.

The second objective gives p = 1.166 Å⁻¹ and E = −17.863 eV, with an energy slope ∂E/∂p = −1.2371 eV Å and dp/dR = −0.3449 Å⁻². By (7), the response force is

−(−0.3449 Å⁻²)(−1.2371 eV Å) = −0.427 eV/Å.

The three parts add to

−3.792 + 4.242 − 0.427 = +0.023 eV/Å,

or 0.00045 hartree/bohr, again in agreement with the numerical derivative. Without the response the result would be +0.450 eV/Å, which is the force for p frozen at this value.

The second energy is only 0.044 eV above the first, yet the Hellmann-Feynman force has changed by 1.58 eV/Å. Near the minimum the energy changes quadratically with p, while ⟨∂V/∂R⟩ is not stationary there and can change linearly. The quadratic estimate of the energy difference is half the final slope times the change of p, ½ × 1.237 × 0.072 ≈ 0.045 eV, close to the computed value.

A Metropolis run at the second choice of p used 4000 walkers with 80 samples each. It gave

−3.793 + 3.805 = 0.012 eV/Å,

where the first term is minus the mean of dE_L/dR and the second is minus twice the covariance (Pulay and response parts together), with a standard error of 0.063 eV/Å from (9). This agrees with the quadrature value, 0.023 eV/Å, but does not determine the sign of the force. A standard error of 0.005 eV/Å would need about (0.0633/0.005)² ≈ 160 times as many samples at the same sampling efficiency.

To include a moving node, ψ was multiplied by z − R/2, with p frozen at its second value. The force is then

22.955 − 1.980 = 20.975 eV/Å,

and the numerical derivative agrees to the digits shown. The mean identity (5) was also tested for this function.

The variance laws were tested by comparing second-moment contributions from neighbouring regions. For an integral ∫ds/s², the interval from ε/2 to ε contributes 1/ε and that from ε to 2ε contributes 1/(2ε), a ratio of 2. For an integrand that tends to a non-zero constant, as s² · (1/s)² does, the ratio is that of the interval lengths, 1/2. At the moving nucleus the bare derivative gave 2.003 and the integrand q, with p frozen at its second value, gave 0.504. At the moving node q gave 2.000. Both nuclear ratios use the same trial function, which has the correct cusp. In this model retaining the term K thus removes the nuclear divergence of the bare estimator, while the nodal divergence remains. The numerical check below gives the remaining values.

Computed values

```
charges ZA, ZB: 1.0, 1.2 (elementary charges)
separation R: 1.000 angstrom
crossover length L: 0.500 angstrom
reference energy E_ref: -20.000 eV
[energy-min] p: 1.23832 1/angstrom
[energy-min] dp/dR: -0.38202 1/angstrom^2
[energy-min] energy: -17.9070 eV
[energy-min] standard deviation of E_L: 6.9911 eV
[energy-min] dE/dp: 0.00002 eV angstrom
[energy-min] Hellmann-Feynman force: -5.37243 eV/angstrom
[energy-min] Pulay force: 5.34856 eV/angstrom
[energy-min] response force: 0.00001 eV/angstrom
[energy-min] total force: -0.02386 eV/angstrom
[energy-min] finite-difference force: -0.02385 eV/angstrom
[energy-min] total force, converted: -0.000464 hartree/bohr
[deviation-min] p: 1.16609 1/angstrom
[deviation-min] dp/dR: -0.34488 1/angstrom^2
[deviation-min] energy: -17.8632 eV
[deviation-min] standard deviation of E_L: 6.8519 eV
[deviation-min] dE/dp: -1.23706 eV angstrom
[deviation-min] Hellmann-Feynman force: -3.79248 eV/angstrom
[deviation-min] Pulay force: 4.24232 eV/angstrom
[deviation-min] response force: -0.42664 eV/angstrom
[deviation-min] total force: 0.02321 eV/angstrom
[deviation-min] finite-difference force: 0.02321 eV/angstrom
[deviation-min] total force, converted: 0.000451 hartree/bohr
[node] Hellmann-Feynman force: 22.95455 eV/angstrom
[node] Pulay force: -1.97985 eV/angstrom
[node] total force: 20.97470 eV/angstrom
[node] finite-difference force: 20.97471 eV/angstrom
second-moment ratio, bare derivative at nucleus: 2.0033
second-moment ratio, full integrand at nucleus: 0.5041
second-moment ratio, full integrand at node: 2.0000
oscillator: mean and variance of dH/domega: 1/2, 1/2
VMC walkers, samples per walker: 4000, 80
VMC acceptance: 0.552
VMC energy: -17.8615 eV
VMC energy error: 0.0139 eV
VMC force from mean of dE_L/dR: -3.7927 eV/angstrom
VMC force from covariance: 3.8051 eV/angstrom
VMC total force: 0.0125 eV/angstrom
VMC total force error: 0.0633 eV/angstrom
```
